# Mean-field moment threshold of a dangling orbital coupled to a metal: verification in Python

```python
"""
Result under test: a particle-hole symmetric orbital (repulsion U, level -U/2 from
the Fermi energy) coupled to a wide-band metal has a spin-polarized unrestricted
mean-field ground state at zero temperature exactly when U > pi*Gamma.
Gamma = pi*rho*V^2 is the HALF width at half maximum of the resonance;
rho = metal density of states per spin, V = coupling, D = half-width of the band.
m = n_up - n_down; x = n_up - 1/2 and y = n_down - 1/2; offset = shift of the
level from the symmetric point. Tests use Gamma = 1; the example uses eV and nm.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

pi = np.pi


# ---------- orbital plus discretized metal, solved by diagonalization ----------
def log_bath(gamma, half_band, half_count=120):
    """Metal levels dense near the Fermi energy, with couplings of a flat band."""
    scale = 0.01 * gamma
    step = np.arcsinh(half_band / scale) / half_count
    grid = step * np.arange(-half_count, half_count + 1)
    spacing = scale * np.cosh(grid) * step
    spacing[[0, -1]] *= 0.5
    return scale * np.sinh(grid), np.sqrt(gamma * spacing / pi)


def coupled_matrix(level, bath):
    energies, couplings = bath
    matrix = np.diag(np.concatenate(([level], energies)))
    matrix[0, 1:] = couplings
    matrix[1:, 0] = couplings
    return matrix


def filled_sea(level, bath):
    """Orbital occupation and sum of the occupied one-electron energies."""
    values, vectors = np.linalg.eigh(coupled_matrix(level, bath))
    filled = values < 0
    return np.sum(vectors[0, filled] ** 2), np.sum(values[filled])


wide = log_bath(1.0, 1000.0)
for level in (-3.0, -0.7, 0.4, 2.0):
    assert abs(filled_sea(level, wide)[0] - (0.5 - np.arctan(level) / pi)) < 2e-3


def threshold_by_diagonalization(bath, shift=0.02):
    slope = (filled_sea(-shift, bath)[0] - filled_sea(shift, bath)[0]) / (2 * shift)
    return 1 / slope


threshold_diag = threshold_by_diagonalization(wide)
assert abs(threshold_diag / pi - 1) < 4e-3


def moment_zero_temperature(u, gamma):
    if u <= pi * gamma:
        return 0.0
    return brentq(lambda m: gamma * np.sin(pi * m / 2)
                  - 0.5 * u * m * np.cos(pi * m / 2), 1e-6, 1.0)


scf_moments = []
for ratio in (0.8, 1.3):
    u = ratio * pi
    n_up = 0.9
    for _ in range(60):
        n_down = filled_sea(-u / 2 + u * n_up, wide)[0]
        n_up = filled_sea(-u / 2 + u * n_down, wide)[0]
    scf_moments.append(n_up - n_down)
    assert abs(n_up - n_down - moment_zero_temperature(u, 1.0)) < 5e-3
    assert abs(n_up + n_down - 1) < 1e-3


# ---------- energy of the trial determinants, from their expectation value ----------
def determinant_energy(field, u):
    n_up, sum_up = filled_sea(-field, wide)
    n_down, sum_down = filled_sea(field, wide)
    metal_part = sum_up + field * n_up + sum_down - field * n_down
    total = metal_part - u / 2 * (n_up + n_down) + u * n_up * n_down
    return total, n_up - n_down


def energy_change(m, u, gamma):
    return -2 * gamma / pi * np.log(np.cos(pi * m / 2)) - u * m ** 2 / 4


for field in (0.5, 2.0, 5.0):
    energy, m_trial = determinant_energy(field, 5.0)
    change = energy - determinant_energy(0.0, 5.0)[0]
    assert abs(change - energy_change(m_trial, 5.0, 1.0)) < 8e-3

axis = np.linspace(-0.495, 0.495, 397)
cost = -np.log(np.cos(pi * axis)) / pi
surface = cost[:, None] + cost[None, :] + 5.0 * np.outer(axis, axis)
i_min, j_min = np.unravel_index(np.argmin(surface), surface.shape)
lowest = energy_change(moment_zero_temperature(5.0, 1.0), 5.0, 1.0)
assert abs(axis[i_min] + axis[j_min]) < 0.006
assert -1e-10 < surface.min() - lowest < 1e-3


# ---------- all mean-field solutions, with no constraint on the charge ----------
def occupation_shift(level, gamma, kt=0.0):
    """Occupation minus one half."""
    if kt == 0:
        return -np.arctan(level / gamma) / pi
    return -np.imag(digamma(0.5 + (gamma + 1j * level) / (2 * pi * kt))) / pi


def all_moments(u, gamma, offset=0.0, kt=0.0):
    def partner(x):
        return occupation_shift(offset + u * x, gamma, kt)

    def mismatch(x):
        return partner(partner(x)) - x
    grid = np.linspace(-0.5, 0.5, 4000)
    values = mismatch(grid)
    found = []
    for k in np.nonzero(values[:-1] * values[1:] < 0)[0]:
        x = brentq(mismatch, grid[k], grid[k + 1], xtol=1e-14)
        found.append(x - partner(x))
    return found


assert len(all_moments(0.99 * pi, 1.0)) == 1
assert len(all_moments(1.01 * pi, 1.0)) == 3
near = max(all_moments(1.01 * pi, 1.0))
near_law = np.sqrt(12 / pi ** 2 * 0.01)
assert abs(near / near_law - 1) < 0.02

# ---------- temperature ----------
def minus_fermi_slope(e, kt):
    return 1 / (4 * kt * np.cosh(e / (2 * kt)) ** 2)


def threshold_thermal(gamma, kt):
    return 2 * pi ** 2 * kt / polygamma(1, 0.5 + gamma / (2 * pi * kt))


for kt in (0.3, 2.0):
    direct = quad(lambda e: minus_fermi_slope(e, kt) / (pi * (1 + e * e)),
                  -40 * kt, 40 * kt, points=[0], limit=300)[0]
    assert abs(direct * threshold_thermal(1.0, kt) - 1) < 1e-6
    shifted = quad(lambda e: minus_fermi_slope(e, kt) * np.arctan(e - 0.8) / pi,
                   -40 * kt, 40 * kt, points=[0, 0.8], limit=300)[0]
    assert abs(shifted - occupation_shift(0.8, 1.0, kt)) < 1e-7
assert abs(threshold_thermal(1e-5, 1.0) / 4 - 1) < 1e-4


# ---------- finite bandwidth ----------
def threshold_finite_band(gamma, half_band):
    def integrand(w):
        return 1 / (w + 2 * gamma / pi * np.arctan2(half_band, w)) ** 2
    edges = [0, 10 * gamma, half_band, np.inf]
    pieces = [quad(integrand, a, b, limit=300, epsabs=1e-12, epsrel=1e-10)[0]
              for a, b in zip(edges[:-1], edges[1:])]
    return pi / sum(pieces)


narrow = threshold_by_diagonalization(log_bath(1.0, 20.0))
assert abs(narrow / threshold_finite_band(1.0, 20.0) - 1) < 5e-3
band_shift = threshold_finite_band(1.0, 300.0) / pi - 1
assert abs(band_shift / (-2 / (pi * 300)) - 1) < 0.1


# ---------- level away from the symmetric point ----------
def critical_offset(u, gamma):
    mean_level = np.sqrt(u * gamma / pi - gamma ** 2)
    return mean_level + u / pi * np.arctan(mean_level / gamma)


for u in (6.0, 60.0):
    limit = critical_offset(u, 1.0)
    assert len(all_moments(u, 1.0, 0.97 * limit)) == 3
    assert len(all_moments(u, 1.0, 1.03 * limit)) == 1

# ---------- decay of the occupied orbital: rate 2*Gamma/hbar ----------
uniform = np.linspace(-100, 100, 1001)
bath = (uniform, np.full(1001, np.sqrt((uniform[1] - uniform[0]) / pi)))
values, vectors = np.linalg.eigh(coupled_matrix(0.0, bath))
for time in (0.5, 1.0):
    survival = abs(np.sum(vectors[0] ** 2 * np.exp(-1j * values * time))) ** 2
    assert abs(survival - np.exp(-2 * time)) < 0.015


# ---------- exact many-electron solution of small clusters ----------
def one_spin_sector(hopping, electrons):
    sites = len(hopping)
    states = list(combinations(range(sites), electrons))
    index = {state: k for k, state in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for state in states:
        for j in state:
            for i in range(sites):
                if i == j:
                    matrix[index[state], index[state]] += hopping[i, i]
                elif i not in state and hopping[i, j] != 0:
                    between = sum(min(i, j) < s < max(i, j) for s in state)
                    new = tuple(sorted(set(state) - {j} | {i}))
                    matrix[index[new], index[state]] += (-1) ** between * hopping[i, j]
    return matrix, np.array([float(0 in state) for state in states])


def exact_cluster(hopping, u, up, down):
    a, occ_a = one_spin_sector(hopping, up)
    b, occ_b = one_spin_sector(hopping, down)
    h = np.kron(a, np.eye(len(b))) + np.kron(np.eye(len(a)), b)
    h += u * np.diag(np.kron(occ_a, occ_b))
    energies, states = np.linalg.eigh(h)
    weight = states[:, 0] ** 2
    difference = np.kron(occ_a, np.ones(len(b))) - np.kron(np.ones(len(a)), occ_b)
    return energies, weight @ difference, weight @ difference ** 2


cluster_u, cluster_v = 6.0, 0.6
chain = np.diag([cluster_v, 1.0, 1.0, 1.0, 1.0], 1)
chain = chain + chain.T
chain[0, 0] = -cluster_u / 2
levels, exact_m, exact_m2 = exact_cluster(chain, cluster_u, 3, 3)
triplet = exact_cluster(chain, cluster_u, 4, 2)[0][0]


def cluster_mean_field(other_occupation):
    h = chain.copy()
    h[0, 0] += cluster_u * other_occupation
    e, c = np.linalg.eigh(h)
    return np.sum(c[0, :3] ** 2), np.sum(e[:3])


n_up = 0.95
for _ in range(500):
    n_down, sum_down = cluster_mean_field(n_up)
    n_up, sum_up = cluster_mean_field(n_down)
n_down, sum_down = cluster_mean_field(n_up)
cluster_mf_m = n_up - n_down
cluster_mf_energy = sum_up + sum_down - cluster_u * n_up * n_down
assert levels[1] - levels[0] > 1e-4 and triplet - levels[0] > 1e-4
assert abs(exact_m) < 1e-8 and exact_m2 > 0.8 and cluster_mf_m > 0.5
assert cluster_mf_energy > levels[0]

pair = np.array([[-0.5, 0.02], [0.02, 0.0]])
exchange = exact_cluster(pair, 1.0, 2, 0)[0][0] - exact_cluster(pair, 1.0, 1, 1)[0][0]
assert abs(exchange / (8 * 0.02 ** 2) - 1) < 0.01

# ---------- worked example: rough inputs in eV and nm ----------
U, gamma_oxide, gamma_contact, half_band = 0.6, 0.01, 0.3, 3.0
gap, eps_oxide, eps_silicon = 0.5, 3.9, 11.7
temperature, misalignment = 300.0, 0.1
kT = const.k * temperature / const.e
hbar = const.hbar / const.e
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9

m_oxide = moment_zero_temperature(U, gamma_oxide)
m_contact = max(abs(m) for m in all_moments(U, gamma_contact))
assert abs(max(all_moments(U, gamma_oxide)) - m_oxide) < 1e-8
assert m_contact < 1e-8
strong_law = 4 * gamma_oxide / (pi * U)
assert abs((1 - m_oxide) / strong_law - 1) < 0.05
gain = energy_change(m_oxide, U, gamma_oxide)

# Electrostatics at one wave number: metal at z=0, oxide to z=1, then silicon.
h_step, n_cells, n_oxide = 0.01, 1600, 100
eps_cell = np.where(np.arange(n_cells) < n_oxide, eps_oxide, eps_silicon)
left, right = eps_cell[:-1], eps_cell[1:]
banded = np.zeros((3, n_cells - 1))
banded[1] = (left + right) / h_step + h_step * (left + right) / 2
banded[0, 1:] = -right[:-1] / h_step
banded[2, :-1] = -left[1:] / h_step
source = np.zeros(n_cells - 1)
source[n_oxide - 1] = 1
potential = solve_banded((1, 1), banded, source)[n_oxide - 1]
assert abs(potential * (eps_silicon + eps_oxide / np.tanh(1.0)) - 1) < 1e-3

eps_sum = eps_silicon + eps_oxide
contrast = (eps_silicon - eps_oxide) / eps_sum
image_cut = (coulomb / gap * (1 - contrast) * (-np.log(1 - contrast))
             / (contrast * eps_sum))
image_direct = 2 * coulomb * quad(
    lambda k: 1 / eps_sum - np.tanh(k * gap)
    / (eps_silicon * np.tanh(k * gap) + eps_oxide), 0, 40 / gap, limit=300)[0]
assert abs(image_direct / image_cut - 1) < 1e-5
U_screened = U - image_cut

uc_zero = pi * gamma_oxide
uc_warm = threshold_thermal(gamma_oxide, kT)
uc_band = threshold_finite_band(gamma_oxide, half_band)
m_warm = max(all_moments(U, gamma_oxide, kt=kT))
m_screened = moment_zero_temperature(U_screened, gamma_oxide)
m_combined = max(all_moments(U_screened, gamma_oxide, misalignment, kT))
offset_limit = critical_offset(U_screened, gamma_oxide)
field_limit = offset_limit / gap * 10          # 1 V/nm = 10 MV/cm

flip_energy = 32 * gamma_oxide ** 2 * kT / (pi * U_screened ** 2)
flip_direct = 2 * gamma_oxide ** 2 / pi * quad(
    lambda e: kT * minus_fermi_slope(e, kT)
    * (1 / (U_screened / 2 - e) + 1 / (U_screened / 2 + e)) ** 2,
    -6 * kT, 6 * kT, points=[0])[0]
assert abs(flip_direct / flip_energy - 1) < 0.2
activated = 4 * gamma_oxide / (np.exp(U_screened / (2 * kT)) + 1)

print("TESTS IN UNITS OF GAMMA")
print(f"threshold U/Gamma, diagonalized metal: {threshold_diag:.4f}")
print(f"threshold U/Gamma, formula pi: {pi:.4f}")
print(f"self-consistent m at U = 0.8 pi Gamma: {abs(scf_moments[0]):.4f}")
print(f"self-consistent m at U = 1.3 pi Gamma: {scf_moments[1]:.4f}")
print(f"formula m at U = 1.3 pi Gamma: {moment_zero_temperature(1.3*pi, 1):.4f}")
print(f"m at U = 1.01 pi Gamma, solved: {near:.4f}")
print(f"m at U = 1.01 pi Gamma, square-root law: {near_law:.4f}")
print("SIX-SITE CLUSTER (chain hopping = 1)")
print(f"cluster U: {cluster_u:.1f}, orbital coupling V: {cluster_v:.1f}")
print(f"mean-field moment: {cluster_mf_m:.4f}")
print(f"exact static moment: {abs(exact_m):.4f}")
print(f"exact mean squared moment: {exact_m2:.4f}")
print(f"mean-field energy: {cluster_mf_energy:.4f}")
print(f"exact energy: {levels[0]:.4f}")
print(f"exact singlet-triplet gap: {triplet - levels[0]:.4f}")
print("EXAMPLE: INPUTS")
print(f"repulsion U: {U:.2f} eV")
print(f"Gamma through oxide: {gamma_oxide:.3f} eV")
print(f"Gamma in direct contact: {gamma_contact:.2f} eV")
print(f"metal half-band D: {half_band:.1f} eV")
print(f"oxide gap: {gap:.2f} nm")
print(f"relative permittivity, oxide: {eps_oxide:.1f}, silicon: {eps_silicon:.1f}")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"level misalignment: {misalignment:.2f} eV")
print("EXAMPLE: ZERO-TEMPERATURE MEAN FIELD")
print(f"dividing half-width U/pi: {U/pi:.4f} eV")
print(f"pi Gamma through oxide: {uc_zero:.5f} eV")
print(f"pi Gamma in contact: {pi*gamma_contact:.4f} eV")
print(f"U/(pi Gamma) through oxide: {U/uc_zero:.2f}")
print(f"U/(pi Gamma) in contact: {U/(pi*gamma_contact):.3f}")
print(f"moment through oxide: {m_oxide:.4f} Bohr magnetons")
print(f"moment in contact: {m_contact:.4f} Bohr magnetons")
print(f"1 - m through oxide, solved: {1-m_oxide:.4f}")
print(f"1 - m through oxide, 4 Gamma/(pi U): {strong_law:.4f}")
print(f"energy change on polarizing: {gain:.4f} eV")
print("EXAMPLE: NEGLECTED EFFECTS, THROUGH OXIDE")
print(f"threshold U at 300 K: {uc_warm:.4f} eV")
print(f"4 kT: {4*kT:.4f} eV")
print(f"moment at 300 K: {m_warm:.4f} Bohr magnetons")
print(f"threshold U with finite band: {uc_band:.5f} eV")
print(f"relative threshold shift by finite band: {100*(uc_band/uc_zero-1):.3f} %")
print(f"image-charge reduction of U: {image_cut:.4f} eV")
print(f"screened U: {U_screened:.4f} eV")
print(f"moment with screened U, 0 K: {m_screened:.4f} Bohr magnetons")
print(f"critical misalignment, screened U, 0 K: {offset_limit:.4f} eV")
print(f"oxide field giving that misalignment: {field_limit:.2f} MV/cm")
print(f"moment, 300 K + screened U + misaligned: {m_combined:.4f} Bohr magnetons")
print(f"spin-flip rate times hbar: {flip_energy:.3e} eV")
print(f"mean time to a spin flip: {hbar/flip_energy*1e12:.2f} ps")
print(f"flip rate, full denominators with energy cutoff / simple: {flip_direct/flip_energy:.3f}")
print(f"activated charge-exchange rate times hbar: {activated:.3e} eV")
print("checks complete")
```

Output:

```
TESTS IN UNITS OF GAMMA
threshold U/Gamma, diagonalized metal: 3.1410
threshold U/Gamma, formula pi: 3.1416
self-consistent m at U = 0.8 pi Gamma: 0.0000
self-consistent m at U = 1.3 pi Gamma: 0.5183
formula m at U = 1.3 pi Gamma: 0.5177
m at U = 1.01 pi Gamma, solved: 0.1096
m at U = 1.01 pi Gamma, square-root law: 0.1103
SIX-SITE CLUSTER (chain hopping = 1)
cluster U: 6.0, orbital coupling V: 0.6
mean-field moment: 0.9566
exact static moment: 0.0000
exact mean squared moment: 0.9349
mean-field energy: -8.6050
exact energy: -8.6877
exact singlet-triplet gap: 0.1628
EXAMPLE: INPUTS
repulsion U: 0.60 eV
Gamma through oxide: 0.010 eV
Gamma in direct contact: 0.30 eV
metal half-band D: 3.0 eV
oxide gap: 0.50 nm
relative permittivity, oxide: 3.9, silicon: 11.7
temperature: 300 K, kT: 0.02585 eV
level misalignment: 0.10 eV
EXAMPLE: ZERO-TEMPERATURE MEAN FIELD
dividing half-width U/pi: 0.1910 eV
pi Gamma through oxide: 0.03142 eV
pi Gamma in contact: 0.9425 eV
U/(pi Gamma) through oxide: 19.10
U/(pi Gamma) in contact: 0.637
moment through oxide: 0.9783 Bohr magnetons
moment in contact: 0.0000 Bohr magnetons
1 - m through oxide, solved: 0.0217
1 - m through oxide, 4 Gamma/(pi U): 0.0212
energy change on polarizing: -0.1220 eV
EXAMPLE: NEGLECTED EFFECTS, THROUGH OXIDE
threshold U at 300 K: 0.1258 eV
4 kT: 0.1034 eV
moment at 300 K: 0.9776 Bohr magnetons
threshold U with finite band: 0.03135 eV
relative threshold shift by finite band: -0.211 %
image-charge reduction of U: 0.1280 eV
screened U: 0.4720 eV
moment with screened U, 0 K: 0.9723 Bohr magnetons
critical misalignment, screened U, 0 K: 0.2343 eV
oxide field giving that misalignment: 4.69 MV/cm
moment, 300 K + screened U + misaligned: 0.9558 Bohr magnetons
spin-flip rate times hbar: 1.182e-04 eV
mean time to a spin flip: 5.57 ps
flip rate, full denominators with energy cutoff / simple: 1.088
activated charge-exchange rate times hbar: 4.336e-06 eV
checks complete
```
